\section*{Why a guard ring diverts surface leakage but not bulk dark current}

\section{The question}

A reverse-biased photodiode passes a current in the dark. Part of it is made inside the silicon, where heat creates electron-hole pairs. Another part creeps over the chip surface through a thin conducting film of moisture or contamination. A metal-contacted ring is placed around the measured electrode, separated from it by a narrow gap, and is held at the same potential as that electrode. Why does the surface leakage disappear from the measured current while the bulk generation stays in it?

Call the measured electrode the anode $A$, the ring the guard $G$, and the back contact the cathode $K$. The cathode is at $+V$, and so is the cut edge of the chip. The anode goes to ground through a current meter, and the guard goes to ground directly. Current is counted positive when it flows out of the device into the meter. The state is steady and the film obeys Ohm's law.

\section{The mechanism: through the ring or beneath it}

The two currents take different routes. Surface current starts at the chip edge and must reach the anode along the surface. A closed ring separates the anode from the edge, so every surface path meets the ring first. Beyond the ring one resistive stretch remains, the gap between guard and anode. Its ends are at equal potentials, so Ohm's law gives it no current. The surface current therefore leaves through the guard's own wire. It still flows, but not through the meter.

A hole created in the silicon below the anode never meets the ring. It is driven upward by the field between cathode and anode. The guard lies beside this path, not across it, and the voltage along the path is still $V$.

\section{The network}

With three terminals there are three possible branches: $G$--$A$, $K$--$G$ and $K$--$A$. Let the film supply the conductances $g_{AG}$, $g_{GK}$ and $g_{AK}$. Let bulk generation drive a current $J_A$ from $K$ to $A$ and $J_G$ from $K$ to $G$. Current balance at the anode gives
\begin{equation}
I_A = J_A + g_{AK}(V-V_A) + g_{AG}(V_G-V_A).
\label{eq:anode}
\end{equation}
Equal potentials remove the last term. They do not remove the middle one: that is the work of the ring's closed shape. To see this, set $V_A=V_G=0$, and let the film touch the ring's metal with negligible contact resistance. The film in the gap is then bounded by two edges at zero potential. With no sources inside, its potential can have neither a maximum nor a minimum there, so it is zero throughout and no film current reaches the anode for any $V$. Hence $g_{AK}=0$, and
\begin{equation}
I_A=J_A,\qquad I_G=J_G+g_{GK}V .
\label{eq:guarded}
\end{equation}
The film resistance has dropped out of $I_A$.

The remaining conductances follow from the geometry. Take concentric edges and a film of resistance $R_s$ per square, which means that a field $E$ along the film drives a current $E/R_s$ per unit width. A total current $I$ crossing a circle of radius $r$ requires
\begin{equation}
I=2\pi r\,\frac{E}{R_s}\quad\Rightarrow\quad E=\frac{R_sI}{2\pi r}.
\end{equation}
Integrating $E$ from the inner to the outer edge gives the voltage, and division by $I$ gives the resistance:
\begin{equation}
R=\frac{R_s}{2\pi}\int_{r_{\rm in}}^{r_{\rm out}}\frac{dr}{r}
=\frac{R_s}{2\pi}\ln\frac{r_{\rm out}}{r_{\rm in}} .
\label{eq:film}
\end{equation}

\section{The bulk branch}

\subsection{How fast pairs are made}

In atomic units the elementary charge is 1, so a current is a number of charges per unit time. Circuit equations keep their form.

Let the silicon be depleted, with electron and hole densities far below the intrinsic density $n_i$. Pairs are then made at traps, taken to lie at the intrinsic level, of density $N_t$. A trap emits an electron into the conduction band, then a hole into the valence band, and repeats. Recapture is negligible because few carriers are present.

The emission rates follow from equilibrium. When the Fermi level lies at the trap level, the trap is half filled and $n=n_i$. Electron emission then balances capture, $e_n\cdot\tfrac12=c_nn_i\cdot\tfrac12$, where $c_n$ is the capture coefficient. So $e_n=c_nn_i$, and likewise $e_p=c_pn_i$. One cycle takes an average time $1/e_n+1/e_p$ and yields one pair. The generation rate per volume is
\begin{equation}
\mathcal G=\frac{N_t}{1/(c_nn_i)+1/(c_pn_i)}
=\frac{n_i}{\tau_n+\tau_p}=\frac{n_i}{\tau_g},
\label{eq:rate}
\end{equation}
with $\tau_n=1/(c_nN_t)$, $\tau_p=1/(c_pN_t)$ and $\tau_g=\tau_n+\tau_p$.

\subsection{Which pairs the anode collects}

The silicon is a slab of thickness $W$ with donor density $N$. Let $z$ run from the anode at $z=0$ to the cathode at $z=W$. Under the middle of the anode the potential obeys Poisson's equation, $\phi''=-4\pi N/\varepsilon_r$. At the bias that just depletes the slab, the field vanishes at the back. Integrating twice, with $\phi'(W)=0$ and $\phi(0)=0$,
\begin{equation}
\phi'=\frac{4\pi N}{\varepsilon_r}(W-z),\qquad
U_d=\phi(W)=\frac{2\pi NW^2}{\varepsilon_r}.
\label{eq:depletion}
\end{equation}
In SI units this is $U_d=eNW^2/(2\varepsilon_0\varepsilon_r)$. The small built-in voltage of the junction is neglected. A larger bias adds the uniform slope $(V-U_d)/W$. Since $\phi'(0)=2U_d/W$ at full depletion, the slopes at the two faces become
\begin{equation}
\phi'(0)=\frac{V+U_d}{W},\qquad \phi'(W)=\frac{V-U_d}{W}.
\label{eq:field}
\end{equation}
For $V>U_d$ both are positive, so holes move toward the front everywhere along this line, and electrons move toward the back.

Neglect diffusion, so that holes follow the field lines. Consider the volume filled by all lines that end on the anode. No holes cross its side wall, and none leave through the back. In the steady state the holes created inside must therefore arrive at the anode at the rate at which they are created.

The side wall is fixed by symmetry. Let the gap be small compared with the anode radius, and let both electrodes be wide compared with $W$. Near the gap, the arrangement is then nearly its own mirror image about the middle of the gap, provided that the two potentials are equal. No field crosses a mirror plane, so the dividing surface stands at the mid-gap radius $b$. Therefore
\begin{equation}
J_A=\frac{n_i}{\tau_g}\,\pi b^2W .
\label{eq:bulk}
\end{equation}
In SI units the right-hand side is multiplied by $e$.

This also fixes the meaning of ``without removing bulk generation''. The guard does take bulk current, namely that generated beneath itself. What stays in the reading is the generation in the anode's own volume.

\subsection{Can the bulk be drawn as a resistor?}

At one chosen bias it can, with $R_{AK}=V/J_A$. The network is then made of resistors alone, and the guarding argument is unchanged, because this resistor joins $K$ to $A$ directly and keeps its full voltage. The picture fails when the bias is varied. Above $U_d$ the generating volume is fixed, so in this model $J_A$ does not change with $V$, whereas a resistor's current would. The film current is proportional to $V$.

\section{Why the ring must be held}

Suppose the guard is left unconnected while the anode stays at zero. Its net current must vanish, so what arrives from the film and the silicon must leave across the gap:
\begin{equation}
g_{GK}(V-V_G)+J_G=g_{AG}V_G .
\end{equation}
Collecting the terms in $V_G$ gives
\begin{equation}
V_G=\frac{g_{GK}V+J_G}{g_{AG}+g_{GK}},\qquad
I_A=J_A+g_{AG}V_G .
\label{eq:float}
\end{equation}
The ring rises to whatever potential pushes its current into the anode. The anode now receives surface leakage and the guard's bulk current as well. The formula treats $J_A$ and $J_G$ as fixed. This requires $V-V_G>U_d$, so that the slab under the guard stays fully depleted, and it requires that holes cannot pass from guard to anode through the silicon. The shift of the dividing surface with $V_G$ is also ignored.

If guard and anode are instead joined to one meter, it reads the sum of the two currents in (\ref{eq:guarded}),
\begin{equation}
I_{\rm joined}=J_A+J_G+g_{GK}V .
\label{eq:joined}
\end{equation}
All potentials are the same as in the guarded measurement. The place of the meter alone has changed, which shows that guarding sorts the currents and does not suppress them. When $g_{AG}$ is very large, (\ref{eq:float}) gives $V_G\to0$ and $g_{AG}V_G\to g_{GK}V+J_G$, so the floating reading tends to this sum.

A real hold is imperfect. Let the guard sit at a small offset $\delta$ from ground, and let the meter have resistance $r_m$, so that $V_A=r_mI_m$. With $g_{AK}=0$, equation (\ref{eq:anode}) becomes
\begin{equation}
I_m=J_A+g_{AG}(\delta-r_mI_m)
\quad\Rightarrow\quad
I_m=\frac{J_A+g_{AG}\delta}{1+r_mg_{AG}} .
\label{eq:meter}
\end{equation}
A narrow gap or a dirty surface raises $g_{AG}$ and makes the reading more sensitive to both faults.

\section{Numbers for a silicon photodiode}

Take rough values for a silicon pin photodiode at 300 K. The anode radius is 1000 µm, the guard extends from 1050 to 1550 µm, and the chip edge is at 2500 µm. The slab is 300 µm thick with $N=5\times10^{11}$ cm$^{-3}$ and $\varepsilon_r=11.7$. The bias is 60 V, $n_i=10^{10}$ cm$^{-3}$, $\tau_g=10$ ms, and the film has 1000 G$\Omega$ per square.

Equation (\ref{eq:depletion}) gives $U_d=34.8$ V, so 60 V depletes the slab. With $b=1025$ µm, (\ref{eq:bulk}) gives
\begin{equation}
J_A=e\,\frac{10^{10}\ \text{cm}^{-3}}{0.01\ \text{s}}\,
\pi(0.1025\ \text{cm})^2(0.03\ \text{cm})=158.6\ \text{pA},
\end{equation}
or $9.9\times10^8$ electrons per second. This counts the whole thickness as generating. Carriers spilling from the two contacts suppress generation over about 4 µm in total, which would lower the value by about 1.3\%, to roughly 157 pA. The ring-shaped volume from 1025 to 1550 µm gives $J_G=204.1$ pA in the same way.

The film resistances from (\ref{eq:film}) are
\begin{align}
\frac1{g_{AG}}&=\frac{1000\ \text{G}\Omega}{2\pi}\ln\frac{1050}{1000}=7.765\ \text{G}\Omega,\\
\frac1{g_{GK}}&=\frac{1000\ \text{G}\Omega}{2\pi}\ln\frac{2500}{1550}=76.08\ \text{G}\Omega .
\end{align}
The film current is $60\ \text{V}/76.08\ \text{G}\Omega=788.6$ pA, about five times the bulk current to be measured. Part of this is due to the ring itself, whose metal shorts 500 µm of film. Without a ring the film from 1000 to 2500 µm has 145.8 G$\Omega$ and sends 411 pA to the anode, 2.6 times the bulk current. As a resistor, the anode's bulk branch would be $60\ \text{V}/158.6\ \text{pA}=378$ G$\Omega$.

The three connections, at the same bias and with the same film, give:
\begin{itemize}
\item Guard held at the anode's potential: the meter reads 158.6 pA, and the guard wire carries $204.1+788.6\approx993$ pA.
\item Guard and anode on one meter: the reading is 1151 pA.
\item Guard floating: $V_G=7.0$ V and the reading is 1059 pA.
\end{itemize}
The floating ring reads little less than the joined one. It lowers the film current from the edge to $(60-7.0)\ \text{V}/76.08\ \text{G}\Omega\approx697$ pA, but all of that reaches the meter. This is more than the 411 pA that reach the anode with no ring at all, so in this model a floating ring raises the reading. Holding the ring at ground draws more current over the surface and keeps it out of the reading.

The floating case treats the film as the sole link between guard and anode. At several volts the silicon under the gap may conduct too. With a field-free gap surface, the hole barrier between the electrodes is about 4 V at $V_G=7$ V and vanishes between 15 and 25 V. If the film acts as a gate over 1 µm of oxide, the barrier is about 0.9 V at equal potentials, 0.5 V at 2 V and only about 0.1 V at 7 V. A barrier of about $4k_BT/e$ does not block holes, so in that case the ring would not rise as far as 7 V. These barriers neglect the built-in voltage and any contact potential of the film. By current balance, $I_A=J_A+J_G+g_{GK}(V-V_G)$, so an extra link that lowers $V_G$ toward zero moves the reading from 1059 toward 1151 pA.

The mid-gap rule can be compared with a numerical field. Poisson's equation was solved in the cylindrical slab on 10 µm cells, with no field through the free surface of the gap or the outer wall at 1550 µm, and holes were carried down the potential from cell to cell. With equal potentials, the collected volume is that of a cylinder of radius 1024.5 µm, against 1025 µm from the rule. With the guard 5 V above the anode the radius becomes 1037.1 µm, an increase of about 2.5\% in volume. Finer meshes move these radii to 1024.6 and 1037.7 µm, an increase of 2.6\%. The equal-potential radius stays within 0.5 µm of the rule if the outer wall is removed, or if the film is treated as a gate over 1 µm of oxide. The 5 V figure depends on the surface condition: with such a gate the hole-free field gives about 1057 µm, but the barrier is then only about 0.2 V, and the hole current from guard to anode would far exceed $J_A$. For a fully depleted slab and electrodes wide compared with $W$, equal potentials thus also define the volume being measured. For a ring narrower than $W$, as many real rings are, the mirror argument does not apply and the mid-gap rule is not established here.

\section{What the guard leaves in}

A main omission in the guarded reading of a closed ring is generation at the silicon-oxide interface inside the gap. It is surface current in origin, but it arises on the anode's side of the barrier and needs no voltage between guard and anode to exist. The trap argument of (\ref{eq:rate}) applies with traps counted per area. The times $\tau_n$ and $\tau_p$ are then replaced by $1/s_n$ and $1/s_p$, where $s_n$ and $s_p$ are recombination speeds. For $s_n=s_p=s$ the rate per area is $n_is/2$. With $s=10$ cm/s, and the anode assumed to collect the inner half of the gap,
\begin{equation}
e\,\frac{n_is}{2}\,\pi\left[(0.1025\ \text{cm})^2-(0.1000\ \text{cm})^2\right]=12.7\ \text{pA}.
\end{equation}
This is 8\% of $J_A$. It assumes that the interface is depleted; an electron layer drawn by oxide charge, or a hole layer under the film, would suppress it. The guard thus removes leakage that has to cross it, not every current of surface origin.

A break in the ring restores $g_{AK}$. For a slot of $30^\circ$, a numerical solution of the film on a polar grid gives 4.5 pA into the anode with $3^\circ$ cells and 4.3 pA on refined meshes, about 3\% of $J_A$, although the potentials are still equal. This counts the film alone. Through the slot the anode also collects pairs from the silicon that the ring would have taken: on a coarse three-dimensional grid with a field-free surface, roughly 3 pA from the bulk and 6 pA from the interface at $s=10$ cm/s.

Poor contact between film and ring also restores $g_{AK}$, because the film can then run over the ring. With a contact resistance of $10^8\ \Omega\,\text{cm}^2$ about 5 pA reach the anode, with $10^9\ \Omega\,\text{cm}^2$ about 170 pA, and over an insulated ring the full 411 pA. The ring's metal must be exposed to the film it is meant to intercept.

Instrument faults are smaller here, as long as the film is the only link across the gap. An offset of 1 mV adds $1\ \text{mV}/7.765\ \text{G}\Omega=0.13$ pA. A meter resistance of 1 M$\Omega$ raises the anode by about 0.16 mV and subtracts 0.02 pA. Conduction through the silicon between anode and guard would add to $g_{AG}$ and enlarge both errors. A rough estimate takes $10^{19}$ holes per cm$^3$ in the contacts and a surface mobility of 200 cm$^2$/Vs. The link is then negligible at the 0.9 V barrier of a gate over 1 µm of oxide. It overtakes the film near 0.55 V and passes of order 10 pA per mV at 0.45 V. A thinner oxide or a contact potential of a few tenths of a volt can lower the barrier this far. A hole layer that suppresses interface generation therefore raises the offset error. On the same estimate, halving the generation ($p=2n_i$) adds about 0.7 pA per mV, and cutting it by 90\% ($p=18n_i$) adds about 6 pA per mV.

Temperature changes the bulk current itself. With $n_i\propto T^{3/2}\exp(-E_g/2k_BT)$, $E_g=1.12$ eV and fixed lifetimes, warming from 300 to 310 K multiplies $J_A$ by 2.1. The gap of real silicon shrinks on warming, which raises the factor to about 2.2; capture coefficients that grow with the thermal speed bring it to about 2.3. The guard cannot correct for this, because it is a real change in the quantity measured.

The field at the anode centre is, from (\ref{eq:field}), $(60+34.8)\ \text{V}/300\ \text{µm}=0.0032$ MV/cm. At the anode's edge the 10 µm grid gives 0.0065 MV/cm, averaged over the 5 µm next to the contact. This value is not converged: on finer meshes the same average is 0.0053 MV/cm at 5 µm inside the edge and 0.0073 MV/cm at the edge itself. It also assumes an uncharged oxide. A positive oxide charge of $10^{11}$ cm$^{-2}$, if unscreened, would raise the value 5 µm inside the edge to about 0.015 MV/cm. Avalanche breakdown in silicon needs roughly 0.3 MV/cm over a region a few µm wide, such as an edge, and about 0.15 to 0.2 MV/cm across the whole 300 µm slab. At the averaged edge fields without oxide charge an electron would have to tunnel $E_g/(eE)\approx1.5$ to $2.1$ µm to cross the gap in energy, far too long a distance for band-to-band tunnelling to matter. The field can still speed emission from a trap that attracts the carrier it releases (Poole-Frenkel lowering). For equal zero-field rates with one of them enhanced, and with the lowering averaged over emission directions, this raises generation in the slab by about 5\% at 36 V, 7\% at 60 V and 13\% at 200 V. The size depends on the model: the one-dimensional form gives about 14, 19 and 34\%, and if the enhanced step is much the slower one the averaged form gives about 11, 15 and 31\%. For such traps $J_A$ grows slowly with bias. The average does not exclude a higher field at a sharp corner, whose peak depends on the junction's rounding.

Set beside real devices, the bulk current density of about 5 nA/cm$^2$ is of a reasonable order for a good silicon detector at room temperature. The film resistance is the least certain input, since it depends strongly on humidity and cleanliness, and a real film need not be ohmic. Its value does not affect the mean of the ideal guarded reading, but it sets the guard current and the sensitivity to offset. It also adds noise, because the gap film's thermal current noise $\sqrt{4k_BTg_{AG}}$ reaches the meter even at equal potentials. This is 1.5 fA/$\sqrt{\text{Hz}}$ here, against 7 fA/$\sqrt{\text{Hz}}$ of shot noise in $J_A$, and 15 fA/$\sqrt{\text{Hz}}$ for a film 100 times more conductive. Real depletion also spreads sideways beyond the ring. The pairs made there, omitted from $J_G$, would add to the guard current, and so to the joined and floating readings. The bulk pairs amount to roughly 90 pA for a field-free outer surface, and to several hundred pA if the film acts as a gate over the oxide. The depleted interface adds more. With $s=10$ cm/s and a field-free surface, taken as depleted out to about 1780 µm, it gives the guard roughly 200 pA from outside the ring and 13 pA from the outer half of the gap. With the film as a gate it could give up to about 1 nA, unless a hole layer suppresses it. The figures 993, 1151 and 1059 pA therefore leave out a substantial part of the guard's current. Holes diffusing from the neutral rim, where their equilibrium density is $n_i^2/N=2\times10^8$ cm$^{-3}$, and from the damaged cut edge are also left out. With the slab fully depleted under this wide ring, the guarded reading should be hardly affected; the cases of partial depletion or a narrow ring, where holes might pass beneath the ring, are not covered here. The interface speed affects the reading directly: the gap contribution is proportional to $s$ while recapture stays negligible, so a surface ten times worse than assumed would add up to about 127 pA. If the film acts as a gate over 1 µm of oxide, holes gather at the interface and the figure drops to roughly 105 to 110 pA, still comparable with the bulk current.

Numbers in the example were calculated in double precision.
